# Tunnelling through an oxide film of fluctuating thickness: verification in Python

```python
# Result under test: for a thick rectangular barrier with Gaussian thickness
# fluctuations, <T>/T(d) = exp(2 kappa^2 sigma^2), close to 2 for the example.
# Symbols: phi = barrier top minus electron energy (eV), m_ox = barrier mass,
# m_el = electrode mass (electron masses), e_kin = kinetic energy in the
# electrode (eV), kappa = decay constant (1/nm), d = mean thickness (nm),
# sigma = standard deviation of thickness (nm). Lengths in nm, energies in eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.stats import norm

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m_e), eV nm^2
phi, m_ox, sigma, d = 3.1, 0.42, 0.1, 2.5
e_kin, m_el = 0.1, 0.9
kappa = np.sqrt(m_ox * phi / C)


def t_rect(t, mass_el=m_el):
    """Closed formula for the transmission of a rectangular barrier."""
    k = np.sqrt(mass_el * e_kin / C)
    r = (kappa / m_ox) / (k / mass_el)
    return 1 / (1 + (r + 1 / r)**2 / 4 * np.sinh(kappa * t)**2)


def from_left_face(u, w, volt):
    """Transmission from psi=u and psi'/m=w at the entrance face."""
    v_left = np.sqrt(e_kin / (C * m_el))
    v_right = np.sqrt((e_kin + volt) / (C * m_el))
    incident = (u + w / (1j * v_left)) / 2
    return v_right / v_left / abs(incident)**2


def t_slices(profile, t, volt=0.0, n=200):
    """Transmission of any barrier profile(x, t), cut into n flat slices."""
    dx = t / n
    x = (np.arange(n) + 0.5) * dx
    q = np.sqrt(m_ox * profile(x, t) / C + 0j)
    ch, sh = np.cosh(q * dx), np.sinh(q * dx)
    u, w = 1.0 + 0j, 1j * np.sqrt((e_kin + volt) / (C * m_el))
    for j in range(n - 1, -1, -1):
        u, w = (u * ch[j] - w * m_ox / q[j] * sh[j],
                w * ch[j] - u * q[j] / m_ox * sh[j])
    return from_left_face(u, w, volt)


def t_ode(profile, t, volt=0.0):
    """Transmission by direct integration of the Schroedinger equation."""
    start = [1.0 + 0j, 1j * np.sqrt((e_kin + volt) / (C * m_el))]
    sol = solve_ivp(lambda x, y: [m_ox * y[1], profile(x, t) / C * y[0]],
                    (t, 0.0), start, method="DOP853", rtol=1e-10, atol=1e-12)
    return from_left_face(sol.y[0, -1], sol.y[1, -1], volt)


def gauss_ratio(func, mean, sd, upper=None, mass_el=m_el):
    """<T>/T(mean) by quadrature over positive thicknesses."""
    top = mean + 10 * sd if upper is None else upper
    low = max(0.0, mean - 14 * sd)
    ref = func(mean, mass_el)
    f = lambda t: norm.pdf(t, mean, sd) * func(t, mass_el) / ref
    return quad(f, low, top, limit=400, epsabs=1e-11, epsrel=1e-10)[0]


def hermite_ratio(func):
    """<T>/T(d) for a costly transmission function, Gauss-Hermite nodes."""
    x, w = np.polynomial.hermite.hermgauss(25)
    vals = np.array([func(d + np.sqrt(2) * sigma * xi) for xi in x])
    return np.sum(w * vals) / np.sqrt(np.pi) / func(d)


# --- transmission formula against direct integration
flat = lambda x, t: phi + 0 * x
for t in (0.3, 1.0, 2.5):
    assert abs(t_ode(flat, t) / t_rect(t) - 1) < 1e-6
r_vel = (kappa / m_ox) / np.sqrt(e_kin / (C * m_el))
prefactor = 16 / (r_vel + 1 / r_vel)**2
assert abs(prefactor * np.exp(-2 * kappa * d) / t_ode(flat, d) - 1) < 1e-6

# --- enhancement against quadrature of the full transmission
enh = np.exp(2 * kappa**2 * sigma**2)
for mean, sd in ((2.5, 0.1), (2.0, 0.05), (3.0, 0.15)):
    exact = gauss_ratio(t_rect, mean, sd)
    assert abs(exact / np.exp(2 * kappa**2 * sd**2) - 1) < 1e-6
enh_quad = gauss_ratio(t_rect, d, sigma)
assert 1.8 < enh_quad < 2.2
enh_light = gauss_ratio(t_rect, d, sigma, mass_el=0.2)
assert abs(enh_light / enh_quad - 1) < 1e-6

# --- where the current flows
d_peak = d - 2 * kappa * sigma**2
grid = np.linspace(d - 5 * sigma, d + 5 * sigma, 100001)
weight = norm.pdf(grid, d, sigma) * t_rect(grid)
assert abs(grid[np.argmax(weight)] - d_peak) < 1e-4
share = norm.cdf(2 * kappa * sigma)
share_quad = gauss_ratio(t_rect, d, sigma, upper=d) / enh_quad
assert abs(share - share_quad) < 1e-6
d_equiv = d - kappa * sigma**2
assert abs(t_rect(d_equiv) / (enh_quad * t_rect(d)) - 1) < 1e-6
sigma_double = np.sqrt(np.log(2) / 2) / kappa
assert abs(gauss_ratio(t_rect, d, sigma_double) - 2) < 1e-5

# --- a barrier too thin for the law
d_thin = 0.3
enh_thin = gauss_ratio(t_rect, d_thin, sigma)
assert enh_thin > 1.1 * enh

# --- voltage across the oxide, held fixed while the thickness varies
field_rows = []
for volt in (0.25, 2.5):
    tilt = lambda x, t, v=volt: phi - v * x / t
    assert abs(t_slices(tilt, d, volt) / t_ode(tilt, d, volt) - 1) < 2e-3
    full = hermite_ratio(lambda t: t_slices(tilt, t, volt))
    k_mean = quad(lambda s: np.sqrt(m_ox * (phi - volt * s) / C), 0, 1)[0]
    wkb = np.exp(2 * k_mean**2 * sigma**2)
    assert abs(full / wkb - 1) < 0.02      # slowly varying barrier estimate
    field_rows.append((volt, volt / d * 10, k_mean, wkb, full))
field_thin_spot = 2.5 / (d - 3 * sigma) * 10     # 1 V/nm = 10 MV/cm

# --- image force between two silicon faces
eps_ox, eps_si = 2.1, 11.7
refl = (eps_ox - eps_si) / (eps_ox + eps_si)
e2 = sc.e / (8 * np.pi * sc.epsilon_0 * eps_ox) * 1e9     # eV nm


def image_barrier(x, t):
    total = np.log(1 / (1 - refl**2)) / t
    for n in range(30):
        total = total + refl**(2 * n + 1) * (
            1 / (2 * n * t + 2 * x) + 1 / (2 * n * t + 2 * (t - x)))
    return np.maximum(phi + e2 * total, -e_kin)   # not below the band edge


image_mid = phi - image_barrier(np.array([d / 2]), d)[0]
enh_image = hermite_ratio(lambda t: t_slices(image_barrier, t))

# --- other changes of the decay constant
gap = 9.0
enh_two_band = np.exp(2 * kappa**2 * (1 - phi / gap) * sigma**2)
enh_edge = np.exp(2 * m_ox * (phi - e_kin) / C * sigma**2)
temp = 358.0
kt = sc.k * temp / sc.e
enh_warm = np.exp(2 * m_ox * (phi - kt) / C * sigma**2)

# --- three thickness levels (d-s, d, d+s) with the same sigma
step_rows = []
for s in (0.14, 0.3):
    p = sigma**2 / (2 * s**2)
    mean_t = (1 - 2 * p) * t_rect(d) + p * (t_rect(d - s) + t_rect(d + s))
    step_rows.append((s, p, mean_t / t_rect(d)))

# --- sideways spreading for roughness on the entrance face, in a model that
# assumes equal wave amplitude all over that face. This holds only for slowly
# varying roughness: at a correlation length of 0.5 nm, full wave matching to
# second order in the roughness gives an enhancement of only about 1.1.
rng = np.random.default_rng(7)
n_grid, spacing = 1024, 0.25
q1 = 2 * np.pi * np.fft.fftfreq(n_grid, spacing)
q2 = 2 * np.pi * np.fft.rfftfreq(n_grid, spacing)
q_sq = q1[:, None]**2 + q2[None, :]**2
decay = np.exp(-(np.sqrt(kappa**2 + q_sq) - kappa) * d)
noise = np.fft.rfft2(rng.standard_normal((n_grid, n_grid)))
lateral_rows = []
for length in (0.5, 2.0, 10.0):     # correlation sigma^2 exp(-r^2/length^2)
    h = np.fft.irfft2(noise * np.exp(-q_sq * length**2 / 8),
                      s=(n_grid, n_grid))
    h = (h - h.mean()) * sigma / h.std()
    amp = np.exp(kappa * h)
    out = np.fft.irfft2(np.fft.rfft2(amp) * decay, s=(n_grid, n_grid))
    lateral_rows.append((length, enh * np.mean(out**2) / np.mean(amp**2)))
enh_short = np.exp(kappa**2 * sigma**2)
lat = [row[1] for row in lateral_rows]
assert enh_short * 0.98 < lat[0] < lat[1] < lat[2] < enh
assert abs(lat[0] / enh_short - 1) < 0.1 and abs(lat[2] / enh - 1) < 0.03

print(f"barrier above electron energy: {phi:.2f} eV")
print(f"barrier mass: {m_ox:.2f} electron masses")
print(f"mean thickness: {d:.2f} nm")
print(f"thickness standard deviation: {sigma:.2f} nm")
print(f"electrode kinetic energy: {e_kin:.2f} eV")
print(f"electrode mass: {m_el:.2f} electron masses")
print(f"hbar^2/(2 m_e): {C:.6f} eV nm^2")
print(f"decay constant kappa: {kappa:.4f} 1/nm")
print(f"kappa in atomic units: {kappa*sc.value('Bohr radius')*1e9:.4f} 1/bohr")
print(f"2 kappa d: {2*kappa*d:.3f}")
print(f"2 kappa sigma: {2*kappa*sigma:.4f}")
print(f"2 kappa^2 sigma^2: {2*kappa**2*sigma**2:.4f}")
print(f"velocity ratio r: {r_vel:.3f}")
print(f"prefactor 16/(r+1/r)^2: {prefactor:.4f}")
print(f"T at mean thickness: {t_rect(d):.4e}")
print(f"area-averaged T: {enh_quad*t_rect(d):.4e}")
print(f"enhancement, formula: {enh:.4f}")
print(f"enhancement, quadrature: {enh_quad:.4f}")
print(f"enhancement, electrode mass 0.2: {enh_light:.4f}")
print(f"second-order estimate: {1+2*kappa**2*sigma**2:.4f}")
print(f"thickness carrying most current: {d_peak:.4f} nm")
print(f"equivalent smooth thickness: {d_equiv:.4f} nm")
print(f"current share of thinner half: {100*share:.1f} %")
print(f"sigma for exact doubling: {sigma_double:.4f} nm")
print(f"enhancement at mean {d_thin:.1f} nm (law fails): {enh_thin:.3f}")
for volt, field, k_mean, wkb, full in field_rows:
    print(f"oxide voltage {volt:.2f} V: field {field:.1f} MV/cm")
    print(f"  mean decay constant: {k_mean:.4f} 1/nm")
    print(f"  enhancement, estimate {wkb:.3f}, full {full:.3f}")
print(f"field at 3-sigma thin spot, 2.5 V: {field_thin_spot:.1f} MV/cm")
print(f"dielectric constants: oxide (optical) {eps_ox:.1f}, silicon {eps_si:.1f}")
print(f"image lowering at mid-barrier: {image_mid:.3f} eV")
print(f"enhancement with image force: {enh_image:.3f}")
print(f"enhancement, two-band, gap {gap:.1f} eV: {enh_two_band:.3f}")
print(f"enhancement, 3.1 eV from band edge: {enh_edge:.3f}")
print(f"kT at {temp:.0f} K: {kt:.4f} eV")
print(f"enhancement, barrier lowered by kT: {enh_warm:.3f}")
for s, p, val in step_rows:
    print(f"steps of {s:.2f} nm: p = {p:.4f}, enhancement {val:.3f}")
for length, val in lateral_rows:
    print(f"equal-amplitude model, correlation length {length:.1f} nm: enhancement {val:.3f}")
print(f"equal-amplitude model, short-correlation limit: {enh_short:.4f}")
print("OK")
```

It prints:

```
barrier above electron energy: 3.10 eV
barrier mass: 0.42 electron masses
mean thickness: 2.50 nm
thickness standard deviation: 0.10 nm
electrode kinetic energy: 0.10 eV
electrode mass: 0.90 electron masses
hbar^2/(2 m_e): 0.038100 eV nm^2
decay constant kappa: 5.8458 1/nm
kappa in atomic units: 0.3093 1/bohr
2 kappa d: 29.229
2 kappa sigma: 1.1692
2 kappa^2 sigma^2: 0.6835
velocity ratio r: 8.150
prefactor 16/(r+1/r)^2: 0.2338
T at mean thickness: 4.7292e-14
area-averaged T: 9.3674e-14
enhancement, formula: 1.9807
enhancement, quadrature: 1.9807
enhancement, electrode mass 0.2: 1.9807
second-order estimate: 1.6835
thickness carrying most current: 2.3831 nm
equivalent smooth thickness: 2.4415 nm
current share of thinner half: 87.9 %
sigma for exact doubling: 0.1007 nm
enhancement at mean 0.3 nm (law fails): 2.754
oxide voltage 0.25 V: field 1.0 MV/cm
  mean decay constant: 5.7263 1/nm
  enhancement, estimate 1.927, full 1.927
oxide voltage 2.50 V: field 10.0 MV/cm
  mean decay constant: 4.4210 1/nm
  enhancement, estimate 1.478, full 1.480
field at 3-sigma thin spot, 2.5 V: 11.4 MV/cm
dielectric constants: oxide (optical) 2.1, silicon 11.7
image lowering at mid-barrier: 0.145 eV
enhancement with image force: 1.942
enhancement, two-band, gap 9.0 eV: 1.565
enhancement, 3.1 eV from band edge: 1.938
kT at 358 K: 0.0309 eV
enhancement, barrier lowered by kT: 1.967
steps of 0.14 nm: p = 0.2551, enhancement 1.850
steps of 0.30 nm: p = 0.0556, enhancement 2.744
equal-amplitude model, correlation length 0.5 nm: enhancement 1.476
equal-amplitude model, correlation length 2.0 nm: enhancement 1.792
equal-amplitude model, correlation length 10.0 nm: enhancement 1.968
equal-amplitude model, short-correlation limit: 1.4074
OK
```
